# Parry's Ewald sum for slabs and the triangular Wigner lattice energy: test program

```python
# Parry Ewald sum for charges q_i at (rho_i, z_i), periodic in the plane (Hartree units).
# L: plane lattice vectors, A: cell area, G: reciprocal vectors, alpha: splitting parameter.
# Regularised potential of a lattice of unit charges:
#  phi = sum_L erfc(alpha r)/r + (pi/A) sum_{G!=0} cos(G.rho) h(G,z)/G
#        - (2 pi/A) [z erf(alpha z) + exp(-alpha^2 z^2)/(alpha sqrt(pi))]
#  h = e^{Gz} erfc(G/2alpha + alpha z) + e^{-Gz} erfc(G/2alpha - alpha z)
# Neutral cell: E = 1/2 sum_ij q_i q_j phi(r_ij) - alpha/sqrt(pi) sum q_i^2 (r=0 omitted).
# Triangular Wigner lattice, coplanar background, A = pi rs^2: E = -1.1061 Ha/rs.
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import erf, erfc, erfcx
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
pi, sqpi = np.pi, np.sqrt(np.pi)

def lattice(basis, rmax):
    dual = np.linalg.inv(basis).T
    rng = [np.arange(-n, n + 1) for n in (np.ceil(rmax*np.linalg.norm(dual, axis=1)).astype(int) + 1)]
    idx = np.array(np.meshgrid(*rng, indexing='ij')).reshape(len(rng), -1).T
    v = idx @ basis
    return v[np.linalg.norm(v, axis=1) <= rmax]

def recip(basis, gmax):
    g = lattice(2*pi*np.linalg.inv(basis).T, gmax)
    return g[np.linalg.norm(g, axis=1) > 1e-9]

def h_kernel(G, z, al):
    def half(z):
        x = G/(2*al) + al*z
        return np.where(x > 0, erfcx(np.maximum(x, 0))*np.exp(-G**2/(4*al**2) - (al*z)**2),
                        np.exp(np.minimum(G*z, 0))*erfc(x))
    return half(z) + half(-z)

def zero_term(z, al, A):
    return -2*pi/A*(z*erf(al*z) + np.exp(-(al*z)**2)/(al*sqpi))

def phi_parts(r, basis, al):
    A = abs(np.linalg.det(basis))
    L = lattice(basis, 6.5/al + np.linalg.norm(r[:2]))
    d = np.sqrt(((L + r[:2])**2).sum(1) + r[2]**2); d = d[d > 1e-12]
    g = recip(basis, 13*al); G = np.linalg.norm(g, axis=1)
    return np.array([np.sum(erfc(al*d)/d),
                     pi/A*np.sum(np.cos(g @ r[:2])*h_kernel(G, r[2], al)/G),
                     zero_term(r[2], al, A)])

def phi(r, basis, al): return phi_parts(np.array(r, float), basis, al).sum()

def parry(q, pos, basis, al):   # real, reciprocal, zero-vector, self
    t = sum(0.5*q[i]*q[j]*phi_parts(pos[i] - pos[j], basis, al)
            for i in range(len(q)) for j in range(len(q)))
    return np.append(t, -al/sqpi*np.sum(q**2))

NS = np.array([20, 30, 45, 70, 100])
def extrapolate(vals):          # partial sums differ from the limit by odd powers of 1/(N+1/2)
    x = (NS[0] + 0.5)/(NS + 0.5)
    return np.linalg.solve(np.array([x**p for p in (0, 1, 3, 5, 7)]).T, np.array(vals))[0]

def bare_partial(q, pos, basis):  # bare Coulomb sums over |n1|,|n2| <= N
    n = np.arange(-NS[-1], NS[-1] + 1); n1, n2 = np.meshgrid(n, n, indexing='ij')
    X = n1*basis[0, 0] + n2*basis[1, 0]; Y = n1*basis[0, 1] + n2*basis[1, 1]
    f = np.zeros_like(X)
    for i in range(len(q)):
        for j in range(len(q)):
            r = pos[i] - pos[j]
            d = np.sqrt((X + r[0])**2 + (Y + r[1])**2 + r[2]**2)
            d[d < 1e-12] = np.inf
            f += 0.5*q[i]*q[j]/d
    shell = np.maximum(abs(n1), abs(n2))
    return np.array([f[shell <= N].sum() for N in NS])

def ewald3d(q, pos, b3, al):
    L = lattice(b3, 6.5/al + 6); g = recip(b3, 13*al); G2 = (g**2).sum(1)
    e = -al/sqpi*np.sum(q**2)
    for i in range(len(q)):
        for j in range(len(q)):
            d = np.linalg.norm(L + pos[i] - pos[j], axis=1); d = d[d > 1e-12]
            e += 0.5*q[i]*q[j]*np.sum(erfc(al*d)/d)
    S = np.exp(1j*g @ pos.T) @ q
    return e + 2*pi/abs(np.linalg.det(b3))*np.sum(abs(S)**2*np.exp(-G2/(4*al**2))/G2)

# ---- kernel identities
cell = np.array([[4.0, 0.0], [1.0, 3.5]]); A = abs(np.linalg.det(cell))
rho = np.array([1.3, 0.9])
for t in (0.2, 0.6):
    lhs = np.sum(np.exp(-t*t*((lattice(cell, 50) + rho)**2).sum(1)))
    g = recip(cell, 14*t + 3)
    assert abs(lhs - pi/(A*t*t)*(1 + np.sum(np.cos(g @ rho)*np.exp(-(g**2).sum(1)/(4*t*t))))) < 1e-11
Gs, zs, ts = sp.symbols('G z t', positive=True)
F = sp.sqrt(sp.pi)/(2*Gs)*(sp.exp(Gs*zs)*sp.erfc(Gs/(2*ts) + ts*zs) + sp.exp(-Gs*zs)*sp.erfc(Gs/(2*ts) - ts*zs))
res = sp.diff(F, ts) - sp.exp(-Gs**2/(4*ts**2) - ts**2*zs**2)/ts**2
for p in ((1, 2, 3), (3, 1, 2), (2, 5, 1)):
    assert abs(res.subs({Gs: sp.Rational(p[0], 2), zs: sp.Rational(p[1], 3), ts: sp.Rational(p[2], 2)}).evalf(30)) < 1e-22
for G, z, al in ((1.7, 0.0, 0.8), (0.6, 1.9, 1.1), (2.5, -0.7, 0.6)):
    hk = float(h_kernel(G, z, al))
    I = quad(lambda t: np.exp(-G*G/(4*t*t) - t*t*z*z)/t**2, 1e-3, al, epsabs=1e-13, limit=200)[0]
    assert abs(I - sqpi/(2*G)*hk) < 1e-10
    K = quad(lambda k: 4*np.cos(k*z)*np.exp(-(G*G + k*k)/(4*al*al))/(G*G + k*k), 0, 14*al,
             epsabs=1e-13, limit=300)[0]
    assert abs(K - pi/G*hk) < 1e-10
    # finite part of the G=0 integral: int_eps^al e^{-t^2z^2}/t^2 - 1/eps as eps -> 0
    fin = quad(lambda t: np.expm1(-t*t*z*z)/t**2, 1e-12, al, epsabs=1e-13)[0] - 1/al
    assert abs(2*sqpi/A*fin - zero_term(z, al, A)) < 1e-10
    mp.mp.dps = 40; s = mp.mpf('1e-12')
    hs = mp.exp(s*z)*mp.erfc(s/(2*al) + al*z) + mp.exp(-s*z)*mp.erfc(s/(2*al) - al*z)
    assert abs(float(mp.pi/A*(hs - 2)/s) - zero_term(z, al, A)) < 1e-10
    assert abs(erf(al*1e-6)/1e-6 - 2*al/sqpi) < 1e-10
GG, ZZ = np.meshgrid(np.linspace(0.01, 12, 90), np.linspace(-200, 200, 801))
hh = h_kernel(GG, ZZ, 0.9)
assert np.all(np.isfinite(hh)) and np.all(hh <= 3*np.exp(-GG**2/(4*0.81)))

# ---- properties of phi
r0 = np.array([1.3, 0.9, 0.7]); s = 1e-3
d2 = [(phi(r0 + s*e, cell, 0.7) + phi(r0 - s*e, cell, 0.7) - 2*phi(r0, cell, 0.7))/s**2 for e in np.eye(3)]
assert abs(sum(d2)) < 1e-5 and abs(d2[2]) > 1e-3     # step^2 truncation error
g = recip(cell, 24); Gn = np.linalg.norm(g, axis=1)
pw = -2*pi*1.5/A + 2*pi/A*np.sum(np.cos(g @ rho)*np.exp(-1.5*Gn)/Gn)
assert abs(pw - phi([1.3, 0.9, -1.5], cell, 0.7)) < 1e-11
avg = np.mean([phi(np.append(np.array([i, j])/24 @ cell, 0.7), cell, 0.7) for i in range(24) for j in range(24)])
assert abs(avg + 2*pi*0.7/A) < 1e-9
assert abs(quad(lambda r: 2*pi*erfc(0.7*r), 0, 12)[0]/A + zero_term(0.0, 0.7, A)) < 1e-11

# ---- neutral dipolar cell
q = np.array([1.0, -2.0, 1.5, -0.5])
pos = np.array([[0, 0, 0], [1.5, 1, 1], [3, 2, -0.5], [0.5, 2.5, 2.0]])
mu = q @ pos
Lfar = 60*cell[0] + 40*cell[1]; Ln = np.linalg.norm(Lfar); L3 = np.append(Lfar, 0)
pair = sum(q[i]*q[j]/np.linalg.norm(L3 + pos[i] - pos[j]) for i in range(4) for j in range(4))
assert abs(pair*Ln**3/(mu @ mu - 3*(mu @ L3/Ln)**2) - 1) < 1e-2
print("Dipolar cell: a1 =", cell[0], " a2 =", cell[1], "bohr, A = %.1f bohr^2" % A)
for i in range(4): print("  q = %+.1f e at" % q[i], pos[i], "bohr")
print("  dipole mu =", mu, "e bohr")
part = bare_partial(q, pos, cell); E_direct = extrapolate(part)
for al in (0.4, 0.8):
    p = parry(q, pos, cell, al)
    print("  alpha %.1f /bohr: real %.8f recip %.8f Ha" % (al, p[0], p[1]))
    print("      zero %.8f self %.8f total %.8f Ha" % (p[2], p[3], p.sum()))
    assert abs(p.sum() - E_direct) < 1e-8
print("  bare sum N=%d: %.8f Ha; extrapolated: %.8f Ha" % (NS[-1], part[-1], E_direct))
V = lambda z: sum(q[j]*phi(np.array([0.4, 0.3, z]) - pos[j], cell, 0.5) for j in range(4))
step = V(16.0) - V(-16.0)
assert abs(step - 4*pi*mu[2]/A) < 1e-8
print("  potential step V(+16)-V(-16) = %.8f Ha/e" % step)
for c in (20.0, 30.0):
    b3 = np.array([[4.0, 0, 0], [1.0, 3.5, 0], [0, 0, c]])
    e3 = ewald3d(q, pos, b3, 0.6); corr = 2*pi*mu[2]**2/(A*c)
    assert abs(e3 + corr - E_direct) < 1e-8
    print("  3D c=%.0f bohr: %.8f + dipole %.8f = %.8f Ha" % (c, e3, corr, e3 + corr))

# ---- Wigner lattices at rs = 1
a = np.sqrt(2*pi/np.sqrt(3)); tri = a*np.array([[1, 0], [0.5, np.sqrt(3)/2]]); sq = sqpi*np.eye(2)
one, org = np.array([1.0]), np.zeros((1, 3))
print("Triangular, rs = 1 bohr: A = %.6f bohr^2, a = %.6f bohr" % (np.linalg.det(tri), a))
print("  shortest G = %.6f /bohr" % np.linalg.norm(recip(tri, 6), axis=1).min())
EW = parry(one, org, tri, 1.0).sum()
for al in (0.5, 1.0, 2.0):
    p = parry(one, org, tri, al)
    print("  alpha %.1f /bohr: real %.8f recip %.8f Ha" % (al, p[0], p[1]))
    print("      zero %.8f self %.8f total %.8f Ha" % (p[2], p[3], p.sum()))
    assert abs(p.sum() - EW) < 1e-12
p = parry(one, org, tri, 1.0); assert abs(p[0] - p[1]) < 1e-13
p = parry(one, org, cell, np.sqrt(pi/A)); assert abs(p[0] - p[1]) < 1e-13
run = -2/sqpi; print("  -2/sqrt(pi) = %.8f Ha" % run)
dist = np.linalg.norm(lattice(tri, 6), axis=1)
for n in (1, 3, 4):
    x = a*np.sqrt(n); m = int(np.sum(abs(dist - x) < 1e-9)); run += m*erfc(x)/x
    print("  shell %d: %d sites, x %.6f, erfc %.5e, term %.5e Ha" % (n, m, x, erfc(x), m*erfc(x)/x))
    print("      running energy %.8f Ha" % run)
assert abs(run - EW) < 1e-10

def wigner_direct(basis):   # electrons minus background integral over the same parallelogram
    c = [0.5*(s1*basis[0] + s2*basis[1]) for s1, s2 in ((1, 1), (-1, 1), (-1, -1), (1, -1))]
    unit = 0.0              # integral of 1/r over one centred cell
    for k in range(4):
        u, w = c[k], c[(k + 1) % 4]
        unit += abs(u[0]*w[1] - u[1]*w[0])*quad(lambda t: 1/np.linalg.norm(u + t*(w - u)), 0, 1,
                                                epsabs=1e-14, epsrel=1e-14)[0]
    return extrapolate(bare_partial(one, org, basis) - 0.5*(2*NS + 1)*unit/abs(np.linalg.det(basis)))

def grid_background(n, d):  # electron plus n x n point charges 1/n^2 at height d, bare sum
    pts = [np.append((np.array([i, j]) + 1/3)/n @ tri, d) for i in range(n) for j in range(n)]
    return extrapolate(bare_partial(np.array([-1.0] + [1/n**2]*n*n), np.array([np.zeros(3)] + pts), tri))

Ed = wigner_direct(tri); assert abs(Ed - EW) < 1e-8
e1, e2, e3 = (grid_background(n, 0.0) for n in (1, 2, 3))
assert abs(2*e2 - e1 - EW) < 1e-8 and abs(3*e3 - 2*e2 - EW) < 1e-8
ed = grid_background(3, 2.0); assert abs(ed - (EW*(1 + 1/3) + 2*pi*2.0/pi)) < 1e-8
print("  bare sum minus background integral: %.8f Ha" % Ed)
print("  grid background n=1,2,3: %.8f %.8f %.8f Ha" % (e1, e2, e3))
print("  intercept 3E(3)-2E(2): %.8f Ha" % (3*e3 - 2*e2))
print("  3x3 grid at d=2 bohr: %.8f Ha; minus (4/3)E_W: %.8f Ha" % (ed, ed - 4*EW/3))
chi3, chi4 = (0, 1, -1), (0, 1, 0, -1)
m1, m2 = np.meshgrid(np.arange(-20, 21), np.arange(-20, 21))
for n in range(1, 201):
    div = [d for d in range(1, n + 1) if n % d == 0]
    assert np.sum(m1*m1 + m1*m2 + m2*m2 == n) == 6*sum(chi3[d % 3] for d in div)
    assert np.sum(m1*m1 + m2*m2 == n) == 4*sum(chi4[d % 4] for d in div)
hf = mp.mpf(1)/2; zt = float(mp.zeta(hf))
L3v = float((mp.zeta(hf, mp.mpf(1)/3) - mp.zeta(hf, mp.mpf(2)/3))/mp.sqrt(3))
beta = float((mp.zeta(hf, mp.mpf(1)/4) - mp.zeta(hf, mp.mpf(3)/4))/2)
Esq = parry(one, org, sq, 1.0).sum()
assert abs(3*zt*L3v/a - EW) < 1e-12 and abs(2*zt*beta/sqpi - Esq) < 1e-12
assert abs(wigner_direct(sq) - Esq) < 1e-8 and EW < Esq
assert abs(EW + 1.1061) < 5e-5
print("  zeta(1/2) %.8f, L_-3(1/2) %.8f, beta(1/2) %.8f" % (zt, L3v, beta))
print("  zeta form triangular: %.8f Ha" % (3*zt*L3v/a))
Ha_eV = pc['Hartree energy in eV'][0]; Ry_eV = pc['Rydberg constant times hc in eV'][0]
print("E_W rs triangular = %.8f Ha bohr = %.8f Ry bohr" % (EW, EW*Ha_eV/Ry_eV))
print("E_W rs square = %.8f Ha bohr; square - triangular = %.8f Ha bohr" % (Esq, Esq - EW))
rs = 40.0; E40 = parry(one, org, rs*tri, 0.03).sum(); assert abs(E40*rs - EW) < 1e-11
print("rs = %.0f bohr: a = %.4f bohr, density = %.5e /bohr^2" % (rs, rs*a, 1/np.linalg.det(rs*tri)))
print("  E per electron = %.8f Ha = %.3f meV" % (E40, E40*Ha_eV*1e3))
print("  square - triangular = %.4e Ha = %.3f meV" % ((Esq - EW)/rs, (Esq - EW)/rs*Ha_eV*1e3))
print("ALL CHECKS PASSED")
```

Running it gives:

```
Dipolar cell: a1 = [4. 0.]  a2 = [1.  3.5] bohr, A = 14.0 bohr^2
  q = +1.0 e at [0. 0. 0.] bohr
  q = -2.0 e at [1.5 1.  1. ] bohr
  q = +1.5 e at [ 3.   2.  -0.5] bohr
  q = -0.5 e at [0.5 2.5 2. ] bohr
  dipole mu = [ 1.25 -0.25 -3.75] e bohr
  alpha 0.4 /bohr: real -0.27252502 recip 0.00978310 Ha
      zero 1.29881141 self -1.69256875 total -0.65649926 Ha
  alpha 0.8 /bohr: real -0.01417120 recip 0.62277426 Ha
      zero 2.12003518 self -3.38513750 total -0.65649926 Ha
  bare sum N=100: -0.66373946 Ha; extrapolated: -0.65649926 Ha
  potential step V(+16)-V(-16) = -3.36599213 Ha/e
  3D c=20 bohr: -0.97206102 + dipole 0.31556176 = -0.65649926 Ha
  3D c=30 bohr: -0.86687377 + dipole 0.21037451 = -0.65649926 Ha
Triangular, rs = 1 bohr: A = 3.141593 bohr^2, a = 1.904626 bohr
  shortest G = 3.809251 /bohr
  alpha 0.5 /bohr: real 0.30437126 recip 0.00000011 Ha
      zero -1.12837917 self -0.28209479 total -1.10610259 Ha
  alpha 1.0 /bohr: real 0.01113829 recip 0.01113829 Ha
      zero -0.56418958 self -0.56418958 total -1.10610259 Ha
  alpha 2.0 /bohr: real 0.00000011 recip 0.30437126 Ha
      zero -0.28209479 self -1.12837917 total -1.10610259 Ha
  -2/sqrt(pi) = -1.12837917 Ha
  shell 1: 6 sites, x 1.904626, erfc 7.06961e-03, term 2.22709e-02 Ha
      running energy -1.10610830 Ha
  shell 3: 6 sites, x 3.298908, erfc 3.08076e-06, term 5.60323e-06 Ha
      running energy -1.10610270 Ha
  shell 4: 6 sites, x 3.809251, erfc 7.16057e-08, term 1.12787e-07 Ha
      running energy -1.10610259 Ha
  bare sum minus background integral: -1.10610259 Ha
  grid background n=1,2,3: -1.40248188 -1.25429223 -1.20489569 Ha
  intercept 3E(3)-2E(2): -1.10610259 Ha
  3x3 grid at d=2 bohr: 2.52519655 Ha; minus (4/3)E_W: 4.00000000 Ha
  zeta(1/2) -1.46035451, L_-3(1/2) 0.48086756, beta(1/2) 0.66769146
  zeta form triangular: -1.10610259 Ha
E_W rs triangular = -1.10610259 Ha bohr = -2.21220517 Ry bohr
E_W rs square = -1.10024442 Ha bohr; square - triangular = 0.00585817 Ha bohr
rs = 40 bohr: a = 76.1850 bohr, density = 1.98944e-04 /bohr^2
  E per electron = -0.02765256 Ha = -752.465 meV
  square - triangular = 1.4645e-04 Ha = 3.985 meV
ALL CHECKS PASSED
```
